# Pressure in fully constrained silicon heated by 100 K: verification in Python

```python
"""Pressure in fully constrained silicon heated by dT.

Result under test: P = 3 K alpha dT, with K the isothermal bulk modulus,
alpha the linear expansion coefficient and dT the temperature rise.
All total strains are zero; P is positive in compression.
C11, C12, C44 are cubic elastic constants. Internal units are SI.
Further tests: partial constraint, a silicon ball in an elastic matrix,
and compression with a bulk modulus that rises with pressure.
"""
import numpy as np
from scipy.constants import atm
from scipy.integrate import quad, solve_ivp
from scipy.spatial.transform import Rotation

GPA, MPA = 1e9, 1e6

# Given data
K = 97.8 * GPA
alpha = 2.6e-6
dT = 100.0

# Rough typical constants of silicon
C11, C12, C44 = 165.8 * GPA, 63.8 * GPA, 80.0 * GPA
T_start = 300.0
alpha_hot = 3.2e-6          # at 400 K
K_slope = -8e-5            # relative change of K per kelvin
K_prime = 4.2              # dK/dP

# Rough typical constants of fused silica
G_glass, K_glass, alpha_glass = 31.0 * GPA, 37.0 * GPA, 0.55e-6

linear_strain = alpha * dT
volume_strain = 3 * linear_strain
P = K * volume_strain

# Bulk modulus from its definition: apply pressure, measure volume change
normal_C = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
trial_pressure = 1.0 * MPA
squeeze = np.linalg.solve(normal_C, -trial_pressure * np.ones(3))
K_squeeze = -trial_pressure / squeeze.sum()
assert abs(K_squeeze / K - 1) < 1e-10

# Free cube: change of volume computed from its three edges
volume_growth = np.prod(np.full(3, 1 + linear_strain)) - 1
assert abs(volume_growth / volume_strain - 1) < 1e-3


def elastic_energy(total_strain, rotation):
    """Energy density of a heated cubic crystal with rotated axes."""
    e = rotation.T @ total_strain @ rotation - linear_strain * np.eye(3)
    x, y, z = np.diag(e)
    return (0.5 * C11 * (x*x + y*y + z*z) + C12 * (x*y + y*z + z*x)
            + 2 * C44 * (e[0, 1]**2 + e[1, 2]**2 + e[0, 2]**2))


# Stress at zero total strain, by differences of the energy
rotation = Rotation.from_euler("xyz", [0.4, 0.9, -0.7]).as_matrix()
stress = np.zeros((3, 3))
step = 1e-4
for i in range(3):
    for j in range(i, 3):
        change = np.zeros((3, 3))
        change[i, j] = change[j, i] = step
        slope = (elastic_energy(change, rotation)
                 - elastic_energy(-change, rotation)) / (2 * step)
        stress[i, j] = stress[j, i] = slope if i == j else slope / 2
assert np.allclose(stress, -P * np.eye(3), rtol=0, atol=1e-7 * P)
assert round(P / MPA) == 76


def held_axes_stress(number_held):
    """Compressive stress, cube axes held by smooth walls, other faces free."""
    elastic = np.full(3, -linear_strain)
    free = np.arange(number_held, 3)
    held = np.arange(number_held)
    load = -normal_C[np.ix_(free, held)] @ elastic[held]
    elastic[free] = np.linalg.solve(normal_C[np.ix_(free, free)], load)
    result = normal_C @ elastic
    assert np.allclose(result[free], 0, atol=1e-3)
    return -result[0]


young = (C11 - C12) * (C11 + 2 * C12) / (C11 + C12)
biaxial = C11 + C12 - 2 * C12**2 / C11
P_one, P_two = young * linear_strain, biaxial * linear_strain
assert abs(held_axes_stress(1) / P_one - 1) < 1e-10
assert abs(held_axes_stress(2) / P_two - 1) < 1e-10


def ball_formula(G_matrix, alpha_matrix):
    """Pressure in a silicon ball inside an unbounded matrix."""
    mismatch = 3 * (alpha - alpha_matrix) * dT
    return mismatch / (1 / K + 3 / (4 * G_matrix))


def ball_finite_elements(G_matrix, K_matrix, alpha_matrix):
    """Radial finite elements; ball radius 1, matrix radius 50."""
    r = np.concatenate((np.linspace(0, 1, 21),
                        np.geomspace(1, 50, 601)[1:]))
    stiffness = np.zeros((len(r), len(r)))
    force = np.zeros(len(r))
    for n in range(len(r) - 1):
        h, middle = r[n + 1] - r[n], (r[n + 1] + r[n]) / 2
        if middle < 1:
            bulk, shear, expansion = K, 65.0 * GPA, alpha
        else:
            bulk, shear, expansion = K_matrix, G_matrix, alpha_matrix
        lame = bulk - 2 * shear / 3
        # Rows give radial and hoop strain from the two end displacements
        B = np.array([[-1 / h, 1 / h], [0.5 / middle, 0.5 / middle]])
        D = np.array([[lame + 2 * shear, 2 * lame],
                      [2 * lame, 4 * (lame + shear)]])
        weight = middle**2 * h
        stiffness[n:n + 2, n:n + 2] += weight * B.T @ D @ B
        thermal = 3 * bulk * expansion * dT * np.array([1.0, 2.0])
        force[n:n + 2] += weight * B.T @ thermal
    u = np.zeros(len(r))
    u[1:] = np.linalg.solve(stiffness[1:, 1:], force[1:])
    return -3 * K * (u[20] / r[20] - linear_strain)


P_glass = ball_formula(G_glass, alpha_glass)
P_glass_fem = ball_finite_elements(G_glass, K_glass, alpha_glass)
assert abs(P_glass_fem / P_glass - 1) < 1e-3
P_cold_glass = ball_formula(G_glass, 0.0)
P_cold_fem = ball_finite_elements(G_glass, K_glass, 0.0)
assert abs(P_cold_fem / P_cold_glass - 1) < 1e-3
# A nearly rigid, non-expanding matrix must return the main result
P_rigid_fem = ball_finite_elements(1e6 * GPA, 1e6 * GPA, 0.0)
assert abs(P_rigid_fem / P - 1) < 1e-3


def compression_formula(K_zero, log_strain):
    return K_zero / K_prime * np.expm1(K_prime * log_strain)


def compression_integrated(K_zero, log_strain):
    """Integrate dP/d ln(1/V) = K_zero + K_prime P."""
    answer = solve_ivp(lambda s, p: K_zero + K_prime * p,
                       (0, log_strain), [0.0], rtol=1e-10, atol=1e-3)
    return answer.y[0, -1]


def alpha_at(T):
    return alpha + (alpha_hot - alpha) * (T - T_start) / dT


# Material corrections, one at a time and then together
log_strain_hot = 3 * quad(alpha_at, T_start, T_start + dT)[0]
alpha_mean = log_strain_hot / (3 * dT)
K_hot = K * (1 + K_slope * dT)
P_alpha = K * log_strain_hot
P_soft = K_hot * volume_strain
P_stiff = compression_formula(K, volume_strain)
P_all = compression_formula(K_hot, log_strain_hot)
assert abs(compression_integrated(K, volume_strain) / P_stiff - 1) < 1e-7
assert abs(compression_integrated(K_hot, log_strain_hot) / P_all - 1) < 1e-7


def percent(value):
    return 100 * (value / P - 1)


print(f"Bulk modulus K: {K/GPA:.1f} GPa")
print(f"Linear expansion alpha: {alpha:.2e} 1/K")
print(f"Temperature rise: {dT:.0f} K")
print(f"Free linear strain: {linear_strain:.2e}")
print(f"Free volume strain, 3 alpha dT: {volume_strain:.3e}")
print(f"Free volume strain from cube edges: {volume_growth:.5e}")
print(f"Pressure, fully constrained: {P/MPA:.2f} MPa")
print(f"Same pressure: {P/atm:.0f} atm")
print(f"Pressure rise per kelvin: {P/dT/MPA:.3f} MPa/K")
print(f"Wrong value if factor 3 is forgotten: {P/3/MPA:.1f} MPa")
print(f"Rough C11, C12, C44: {C11/GPA:.1f}, {C12/GPA:.1f}, "
      f"{C44/GPA:.1f} GPa")
print(f"K from simulated squeeze: {K_squeeze/GPA:.1f} GPa")
print("Normal stresses, rotated crystal: "
      + ", ".join(f"{s/MPA:.2f}" for s in np.diag(stress)) + " MPa")
print(f"Young modulus along cube axis: {young/GPA:.1f} GPa")
print(f"Stress, one cube axis held, smooth walls: {P_one/MPA:.1f} MPa")
print(f"Biaxial modulus, two cube axes: {biaxial/GPA:.1f} GPa")
print(f"Stress, two cube axes held, smooth walls: {P_two/MPA:.1f} MPa")
print(f"Rough shear modulus of fused silica: {G_glass/GPA:.0f} GPa")
print(f"Rough bulk modulus of fused silica: {K_glass/GPA:.0f} GPa")
print(f"Rough expansion of fused silica: {alpha_glass:.2e} 1/K")
print(f"Ball in silica, formula: {P_glass/MPA:.2f} MPa")
print(f"Ball in silica, finite elements: {P_glass_fem/MPA:.2f} MPa")
print(f"Ball in silica / rigid result: {P_glass/P:.3f}")
print(f"Ball, silica expansion set to zero: {P_cold_glass/MPA:.2f} MPa")
print(f"Ball in nearly rigid matrix: {P_rigid_fem/MPA:.2f} MPa")
print(f"Starting and final temperature: {T_start:.0f}, "
      f"{T_start+dT:.0f} K")
print(f"Rough alpha at final temperature: {alpha_hot:.2e} 1/K")
print(f"Mean alpha over the range: {alpha_mean:.2e} 1/K")
print(f"Pressure with rising alpha: {P_alpha/MPA:.1f} MPa")
print(f"Change from rising alpha: {percent(P_alpha):+.1f} %")
print(f"Rough relative slope of K: {K_slope:.1e} 1/K")
print(f"K at final temperature: {K_hot/GPA:.1f} GPa")
print(f"Change from thermal softening: {percent(P_soft):+.2f} %")
print(f"Rough pressure derivative of K: {K_prime:.1f}")
print(f"Change from pressure stiffening: {percent(P_stiff):+.2f} %")
print(f"Pressure with all three changes: {P_all/MPA:.1f} MPa")
print(f"Combined change: {percent(P_all):+.1f} %")
print("all tests passed")
```

Printed output:

```
Bulk modulus K: 97.8 GPa
Linear expansion alpha: 2.60e-06 1/K
Temperature rise: 100 K
Free linear strain: 2.60e-04
Free volume strain, 3 alpha dT: 7.800e-04
Free volume strain from cube edges: 7.80203e-04
Pressure, fully constrained: 76.28 MPa
Same pressure: 753 atm
Pressure rise per kelvin: 0.763 MPa/K
Wrong value if factor 3 is forgotten: 25.4 MPa
Rough C11, C12, C44: 165.8, 63.8, 80.0 GPa
K from simulated squeeze: 97.8 GPa
Normal stresses, rotated crystal: -76.28, -76.28, -76.28 MPa
Young modulus along cube axis: 130.3 GPa
Stress, one cube axis held, smooth walls: 33.9 MPa
Biaxial modulus, two cube axes: 180.5 GPa
Stress, two cube axes held, smooth walls: 46.9 MPa
Rough shear modulus of fused silica: 31 GPa
Rough bulk modulus of fused silica: 37 GPa
Rough expansion of fused silica: 5.50e-07 1/K
Ball in silica, formula: 17.87 MPa
Ball in silica, finite elements: 17.88 MPa
Ball in silica / rigid result: 0.234
Ball, silica expansion set to zero: 22.66 MPa
Ball in nearly rigid matrix: 76.28 MPa
Starting and final temperature: 300, 400 K
Rough alpha at final temperature: 3.20e-06 1/K
Mean alpha over the range: 2.90e-06 1/K
Pressure with rising alpha: 85.1 MPa
Change from rising alpha: +11.5 %
Rough relative slope of K: -8.0e-05 1/K
K at final temperature: 97.0 GPa
Change from thermal softening: -0.80 %
Rough pressure derivative of K: 4.2
Change from pressure stiffening: +0.16 %
Pressure with all three changes: 84.6 MPa
Combined change: +10.8 %
all tests passed
```
